# Energy Decomposition Terms Depend on the Path, Binding Energies Do Not: verification in Python

```python
"""Energy decomposition depends on the path; the total energy does not.

Result under test (Hartree-Fock, fixed nuclei):
  E_final - sum(E_fragment) = E_els + E_Pauli + E_orb
E_els   : Coulomb energy between undistorted fragment charge densities
E_Pauli : interfragment exchange plus the cost of orthogonalization
E_orb   : relaxation from the antisymmetrized fragment product
The three terms change with the fragment states and with the assembly
order, while their sum between fixed end points does not.
Internal energies are in hartree, positions along z in angstrom.
"""
from collections import namedtuple
from functools import lru_cache
from itertools import combinations, permutations

import numpy as np
from pyscf import ao2mo, gto, scf
from scipy import constants as const

EV = const.physical_constants["Hartree energy in eV"][0]
KJ = const.physical_constants["Hartree energy"][0] * const.N_A / 1000
BOHR = const.physical_constants["Bohr radius"][0] * 1e10
BASIS = {"Li": "6-31g*", "F": "6-31+g*", "H": "6-31g"}

# A determinant: its atoms, occupied (alpha, beta) orbitals and energy
State = namedtuple("State", "atoms orbitals energy")
Step = namedtuple("Step", "els pauli state")


@lru_cache(maxsize=None)
def solver(atoms, charge=0):
    electrons = sum(gto.charge(symbol) for symbol, _ in atoms) - charge
    mol = gto.M(atom=[(s, (0.0, 0.0, z)) for s, z in atoms], basis=BASIS,
                unit="Angstrom", charge=charge, spin=electrons % 2, verbose=0)
    mf = scf.UHF(mol) if electrons % 2 else scf.RHF(mol)
    mf.conv_tol = 1e-11
    mf.max_cycle = 100
    return mf


@lru_cache(maxsize=None)
def relax(atoms, charge=0):
    """Self-consistent state of a set of atoms."""
    mf = solver(atoms, charge)
    energy = mf.kernel()
    assert mf.converged
    if mf.mol.spin:
        orbitals = tuple(mf.mo_coeff[s][:, mf.mo_occ[s] > 0] for s in (0, 1))
    else:
        occupied = mf.mo_coeff[:, mf.mo_occ > 0]
        orbitals = (occupied, occupied)
    return State(atoms, orbitals, energy)


def fluorine_atom(z, hole):
    """Neutral F with five beta electrons; the alpha hole is 'px' or 'pz'."""
    atoms = (("F", z),)
    closed = relax(atoms, -1).orbitals[0]
    majority = closed @ closed.T
    minority = majority.copy()
    mf = scf.UHF(solver(atoms).mol)
    mf.conv_tol = 1e-11
    mf.max_cycle = 100
    labels = mf.mol.ao_labels()
    rows = [i for i, name in enumerate(labels) if name.split()[-1].endswith(hole)]
    assert rows
    minority[rows, :] = 0.0
    minority[:, rows] = 0.0
    energy = mf.kernel(dm0=np.array([majority, minority]))
    assert mf.converged
    up, down = (mf.mo_coeff[s][:, mf.mo_occ[s] > 0] for s in (0, 1))
    assert np.abs((down @ down.T)[rows]).max() < 1e-4   # hole stayed in place
    return State(atoms, (down, up), energy)


def union(fragments):
    return tuple(sorted((a for f in fragments for a in f.atoms),
                        key=lambda atom: atom[1]))


def embed(fragment, atoms):
    """Write fragment orbitals in the basis of the larger system."""
    small = solver(fragment.atoms).mol.aoslice_by_atom()
    mol = solver(atoms).mol
    large = mol.aoslice_by_atom()
    result = []
    for coefficients in fragment.orbitals:
        padded = np.zeros((mol.nao, coefficients.shape[1]))
        for i, atom in enumerate(fragment.atoms):
            k = atoms.index(atom)
            padded[large[k][2]:large[k][3]] = coefficients[small[i][2]:small[i][3]]
        result.append(padded)
    return result


def frozen_step(fragments):
    """Electrostatic and Pauli terms, and the antisymmetrized product."""
    atoms = union(fragments)
    mf = solver(atoms)
    mol, overlap, hcore = mf.mol, mf.get_ovlp(), mf.get_hcore()
    orbitals = [embed(f, atoms) for f in fragments]
    density = np.array([[c @ c.T for c in pair] for pair in orbitals])

    def functional(d):
        j, k = mf.get_jk(mol, d)
        total = d[0] + d[1]
        return (np.sum(hcore * total) + 0.5 * np.sum((j[0] + j[1]) * total)
                - 0.5 * np.sum(k * d) + mol.energy_nuc())

    n = mol.nao
    j, k = mf.get_jk(mol, density.reshape(-1, n, n))
    j, k = j.reshape(density.shape), k.reshape(density.shape)
    members = [[atoms.index(a) for a in f.atoms] for f in fragments]
    charges, coords = mol.atom_charges(), mol.atom_coords()
    attraction = []
    for group in members:
        v = np.zeros((n, n))
        for i in group:
            with mol.with_rinv_origin(coords[i]):
                v -= charges[i] * mol.intor("int1e_rinv")
        attraction.append(v)

    els = exchange = 0.0
    for a, b in combinations(range(len(fragments)), 2):
        rho_a, rho_b = density[a].sum(axis=0), density[b].sum(axis=0)
        els += np.sum(rho_a * attraction[b]) + np.sum(rho_b * attraction[a])
        els += np.sum(rho_a * j[b].sum(axis=0))
        els += sum(charges[p] * charges[q] / np.linalg.norm(coords[p] - coords[q])
                   for p in members[a] for q in members[b])
        exchange -= np.sum(density[a] * k[b])

    joint = []
    for s in (0, 1):
        c = np.hstack([pair[s] for pair in orbitals])
        w, u = np.linalg.eigh(c.T @ overlap @ c)
        joint.append(c @ (u / np.sqrt(w)) @ u.T)
    energy = functional(np.array([c @ c.T for c in joint]))
    pauli = exchange + energy - functional(density.sum(axis=0))
    # Fragment energies come from separate calculations, so this can fail.
    closure = sum(f.energy for f in fragments) + els + pauli - energy
    assert abs(closure) < 1e-7
    return Step(els, pauli, State(atoms, tuple(joint), energy))


def energy_by_permutations(fragments):
    """Energy of two antisymmetrized closed pairs from the definition."""
    atoms = union(fragments)
    mf = solver(atoms)
    c = np.hstack([embed(f, atoms)[0] for f in fragments])
    s, h = c.T @ mf.get_ovlp() @ c, c.T @ mf.get_hcore() @ c
    g = ao2mo.restore(1, ao2mo.kernel(mf.mol, c), 2)
    bra, numerator, norm = (0, 1, 0, 1), 0.0, 0.0
    for p in permutations((0, 1)):
        for q in permutations((0, 1)):
            ket = p + q
            sign = 1 if p == q else -1
            ov = [s[x, y] for x, y in zip(bra, ket)]
            norm += sign * np.prod(ov)
            for i in range(4):
                rest = np.prod([ov[m] for m in range(4) if m != i])
                numerator += sign * h[bra[i], ket[i]] * rest
            for i, l in combinations(range(4), 2):
                rest = np.prod([ov[m] for m in range(4) if m not in (i, l)])
                numerator += sign * g[bra[i], ket[i], bra[l], ket[l]] * rest
    return numerator / norm + mf.mol.energy_nuc()


# The antisymmetrized product energy, tested on Li+ and H-
hydride = [relax((("Li", 0.0),), 1), relax((("H", 1.6),), -1)]
permutation_error = abs(energy_by_permutations(hydride)
                        - frozen_step(hydride).state.energy)
assert permutation_error < 1e-8

# One molecule, three reference states
BOND, FAR = 1.6, 12.0
li_ion, li_atom = relax((("Li", 0.0),), 1), relax((("Li", 0.0),))
f_ion = relax((("F", BOND),), -1)
f_along, f_across = fluorine_atom(BOND, "pz"), fluorine_atom(BOND, "px")
assert abs(f_along.energy - f_across.energy) < 1e-7
molecule = relax((("Li", 0.0), ("F", BOND)))
references = {"ionic": (li_ion, f_ion),
              "neutral, hole along": (li_atom, f_along),
              "neutral, hole across": (li_atom, f_across)}
terms, product_energy = {}, {}
for name, pair in references.items():
    step = frozen_step(pair)
    product_energy[name] = step.state.energy
    terms[name] = np.array([step.els, step.pauli,
                            molecule.energy - step.state.energy])
for first, second in combinations(terms, 2):
    assert np.all(np.abs(terms[first] - terms[second]) > 1e-3)
ion_cost = li_ion.energy + f_ion.energy - li_atom.energy - f_along.energy
from_atoms = {name: t.sum() + (ion_cost if name == "ionic" else 0.0)
              for name, t in terms.items()}
assert np.ptp(list(from_atoms.values())) < 1e-6
assert all(abs(terms["ionic"][2]) < abs(terms[name][2])
           for name in terms if name != "ionic")

# Long-range limits of the electrostatic term
far_ionic = frozen_step((li_ion, relax((("F", FAR),), -1))).els
far_neutral = frozen_step((li_atom, fluorine_atom(FAR, "pz"))).els
assert abs(far_ionic + BOHR / FAR) < 1e-6
assert abs(far_neutral) < 1e-6

# A collinear chain of three LiF units, assembled in different orders
REPEAT = 3.4
units = [relax((("Li", round(i * REPEAT, 3)), ("F", round(i * REPEAT + BOND, 3))))
         for i in range(3)]
trimer = relax(union(units))
binding = trimer.energy - sum(u.energy for u in units)
one_step = frozen_step(units)
one_shot = np.array([one_step.els, one_step.pauli,
                     trimer.energy - one_step.state.energy])
orders = {"(AB)+C": (0, 1, 2), "(BC)+A": (1, 2, 0), "(AC)+B": (0, 2, 1)}
relaxed, deferred, stages = {}, {}, {}
for name, (a, b, c) in orders.items():
    first = frozen_step([units[a], units[b]])
    dimer = relax(first.state.atoms)
    second = frozen_step([dimer, units[c]])
    stages[name] = np.array([
        [first.els, first.pauli, dimer.energy - first.state.energy],
        [second.els, second.pauli, trimer.energy - second.state.energy]])
    relaxed[name] = stages[name].sum(axis=0)
    late = frozen_step([first.state, units[c]])
    deferred[name] = np.array([first.els + late.els, first.pauli + late.pauli,
                               trimer.energy - late.state.energy])
relaxed_table = np.array(list(relaxed.values()))
deferred_table = np.array(list(deferred.values()))
assert np.all(np.abs(relaxed_table.sum(axis=1) - binding) < 1e-6)
assert np.all(np.ptp(relaxed_table, axis=0) > 1e-4)
# Without early relaxation only the els/Pauli split depends on the order.
assert np.all(np.abs(deferred_table[:, :2].sum(axis=1)
                     - one_shot[:2].sum()) < 1e-6)
assert np.all(np.abs(deferred_table[:, 2] - one_shot[2]) < 1e-6)
assert np.ptp(deferred_table[:, 0]) > 1e-5
# One-shot electrostatics is the sum over separately computed pairs.
pair_sum = sum(s[0, 0] for s in stages.values())
assert abs(pair_sum - one_shot[0]) < 1e-7


def row(label, values):
    e, p, o = np.asarray(values) * EV
    print(f"{label}: els {e:.4f}, Pauli {p:.4f}, orb {o:.4f}, sum {e+p+o:.4f} eV")


print("Level: Hartree-Fock; basis Li", BASIS["Li"], "and F", BASIS["F"])
print(f"LiF distance: {BOND:.2f} angstrom")
print(f"Permutation check, LiH error: {permutation_error:.1e} hartree")
for label, state in (("Li+", li_ion), ("F-", f_ion), ("Li", li_atom),
                     ("F", f_along), ("LiF", molecule)):
    print(f"Energy of {label}: {state.energy * EV:.4f} eV")
for name, values in terms.items():
    row("LiF " + name, values)
for name, energy in product_energy.items():
    print(f"Product-state energy, {name}: {energy * EV:.4f} eV")
for name, t in terms.items():
    print(f"els/(els+orb), {name}: {100 * t[0] / (t[0] + t[2]):.1f} %")
print(f"Ion formation from atoms: {ion_cost * EV:.4f} eV")
for name, energy in from_atoms.items():
    print(f"LiF from atoms via {name}: {energy * EV:.4f} eV")
print(f"LiF from atoms: {from_atoms['ionic'] * KJ:.1f} kJ/mol")
print(f"Point charges -e^2/R at bond: {-BOHR / BOND * EV:.4f} eV")
print(f"Far test distance: {FAR:.1f} angstrom")
print(f"Far els, ionic: {far_ionic * EV:.5f} eV")
print(f"Far point charges: {-BOHR / FAR * EV:.5f} eV")
print(f"Far els, neutral: {far_neutral * EV:.1e} eV")
print(f"Chain repeat distance: {REPEAT:.2f} angstrom")
row("Chain one-shot", one_shot)
for name in orders:
    row(name + " step 1", stages[name][0])
    row(name + " step 2", stages[name][1])
    row(name + " total", relaxed[name])
for name in orders:
    row(name + " deferred relaxation", deferred[name])
for name in orders:
    print(f"{name} deferred els+Pauli: {deferred[name][:2].sum() * EV:.4f} eV")
spread = np.ptp(relaxed_table, axis=0) * EV
print("Order spread, relaxed: els {:.4f}, Pauli {:.4f}, orb {:.4f} eV".format(*spread))
print(f"Order spread, deferred els: {np.ptp(deferred_table[:, 0]) * EV:.4f} eV")
print(f"Chain binding from three LiF: {binding * EV:.4f} eV")
print(f"Chain binding from three LiF: {binding * KJ:.1f} kJ/mol")
print("ALL CHECKS PASSED")
```

Running it gives:

```
Level: Hartree-Fock; basis Li 6-31g* and F 6-31+g*
LiF distance: 1.60 angstrom
Permutation check, LiH error: 8.9e-15 hartree
Energy of Li+: -196.8874 eV
Energy of F-: -2705.2846 eV
Energy of Li: -202.2142 eV
Energy of F: -2703.9960 eV
Energy of LiF: -2910.1165 eV
LiF ionic: els -8.8956, Pauli 1.6444, orb -0.6933, sum -7.9445 eV
LiF neutral, hole along: els -0.7174, Pauli 2.5109, orb -5.6999, sum -3.9063 eV
LiF neutral, hole across: els -1.6938, Pauli 3.1384, orb -5.3510, sum -3.9063 eV
Product-state energy, ionic: -2909.4232 eV
Product-state energy, neutral, hole along: -2904.4166 eV
Product-state energy, neutral, hole across: -2904.7656 eV
els/(els+orb), ionic: 92.8 %
els/(els+orb), neutral, hole along: 11.2 %
els/(els+orb), neutral, hole across: 24.0 %
Ion formation from atoms: 4.0381 eV
LiF from atoms via ionic: -3.9063 eV
LiF from atoms via neutral, hole along: -3.9063 eV
LiF from atoms via neutral, hole across: -3.9063 eV
LiF from atoms: -376.9 kJ/mol
Point charges -e^2/R at bond: -8.9998 eV
Far test distance: 12.0 angstrom
Far els, ionic: -1.19997 eV
Far point charges: -1.19997 eV
Far els, neutral: -1.2e-14 eV
Chain repeat distance: 3.40 angstrom
Chain one-shot: els -3.8139, Pauli 0.9616, orb -0.5871, sum -3.4395 eV
(AB)+C step 1: els -1.8114, Pauli 0.4786, orb -0.2493, sum -1.5822 eV
(AB)+C step 2: els -2.0939, Pauli 0.5021, orb -0.2655, sum -1.8573 eV
(AB)+C total: els -3.9053, Pauli 0.9807, orb -0.5149, sum -3.4395 eV
(BC)+A step 1: els -1.8114, Pauli 0.4786, orb -0.2493, sum -1.5822 eV
(BC)+A step 2: els -2.0527, Pauli 0.4797, orb -0.2842, sum -1.8573 eV
(BC)+A total: els -3.8642, Pauli 0.9583, orb -0.5336, sum -3.4395 eV
(AC)+B step 1: els -0.1911, Pauli -0.0000, orb -0.0062, sum -0.1973 eV
(AC)+B step 2: els -3.6550, Pauli 0.9707, orb -0.5578, sum -3.2421 eV
(AC)+B total: els -3.8461, Pauli 0.9706, orb -0.5640, sum -3.4395 eV
(AB)+C deferred relaxation: els -3.8134, Pauli 0.9611, orb -0.5871, sum -3.4395 eV
(BC)+A deferred relaxation: els -3.8103, Pauli 0.9580, orb -0.5871, sum -3.4395 eV
(AC)+B deferred relaxation: els -3.8138, Pauli 0.9615, orb -0.5871, sum -3.4395 eV
(AB)+C deferred els+Pauli: -2.8523 eV
(BC)+A deferred els+Pauli: -2.8523 eV
(AC)+B deferred els+Pauli: -2.8523 eV
Order spread, relaxed: els 0.0592, Pauli 0.0225, orb 0.0491 eV
Order spread, deferred els: 0.0035 eV
Chain binding from three LiF: -3.4395 eV
Chain binding from three LiF: -331.9 kJ/mol
ALL CHECKS PASSED
```
